# The Englman–Jortner energy-gap law and the deuterium effect: test program

```python
# Result under test: the energy-gap law for a radiationless transition at T = 0,
#   k = (V^2/hbar) sqrt(2 pi/(hbar w E)) exp(-S - gamma E/(hbar w)),
#   gamma = ln(E/(S hbar w)) - 1,
# its extension to several modes, and the effect of deuteration.
# E: energy gap, V: electronic coupling, w: mode energy hbar*omega,
# S: Huang-Rhys factor, lam = S*w: reorganization energy,
# sigma: Gaussian width from soft surroundings, tau: imaginary time at the saddle.
# Energies are in cm^-1, tau in cm (that is, tau/hbar), densities F in cm.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln


def overlap_squared(n, mass, shift):
    """|<n|displaced ground state>|^2 by quadrature; hbar = force constant = 1."""
    a = mass ** 0.25                      # sqrt(mass*omega), omega = mass**-0.5
    x = np.linspace(-14.0, 14.0, 8001)
    y = a * x
    norm = np.sqrt(a) * np.pi ** -0.25
    before, psi = np.zeros_like(x), norm * np.exp(-y ** 2 / 2)
    for m in range(n):
        before, psi = psi, (np.sqrt(2 / (m + 1)) * y * psi
                            - np.sqrt(m / (m + 1)) * before)
    ground = norm * np.exp(-(a * (x - shift)) ** 2 / 2)
    return (np.sum(psi * ground) * (x[1] - x[0])) ** 2


def law_density(E, w, S):
    gamma = np.log(E / (S * w)) - 1
    return np.exp(-S - gamma * E / w) / np.sqrt(2 * np.pi * E * w)


def saddle(E, w, S, sigma):
    """Return tau, exponent, density and the share of the gap taken by each mode."""
    lam = S * w
    tau = brentq(lambda t: np.sum(lam * np.exp(w * t)) + sigma**2 * t - E,
                 0.0, 0.02, xtol=1e-16, rtol=1e-13)
    phi = -E * tau + np.sum(S * np.expm1(w * tau)) + (sigma * tau) ** 2 / 2
    kappa = np.sum(S * w**2 * np.exp(w * tau)) + sigma**2
    return tau, phi, np.exp(phi) / np.sqrt(2*np.pi*kappa), lam*np.exp(w*tau)/E


def state_sum(E, w, S, sigma):
    """Density and energy shares from an explicit sum over vibrational states."""
    n = np.meshgrid(np.arange(25), np.arange(45), np.arange(110), indexing="ij")
    log_p = sum(-s + k * np.log(s) - gammaln(k + 1) for k, s in zip(n, S))
    energy = sum(k * e for k, e in zip(n, w))
    weight = np.exp(log_p - (E - energy) ** 2 / (2 * sigma**2))
    total = weight.sum()
    share = np.array([(weight * k).sum() * e / total / E for k, e in zip(n, w)])
    return total / np.sqrt(2 * np.pi * sigma**2), share


E, V = 15000.0, 10.0
w_H, S_H = 3000.0, 0.1
rate_factor = 4 * np.pi**2 * const.c * 100 * V**2     # k = rate_factor * F, s^-1

# One mode: quadrature of overlaps, time integral over one period, and the law
n_H = round(E / w_H)
shift = np.sqrt(2 * S_H)
P_exact = overlap_squared(n_H, 1.0, shift)
theta = 2 * np.pi * np.arange(256) / 256
P_time = np.mean(np.exp(1j*n_H*theta + S_H*(np.exp(-1j*theta) - 1))).real
assert abs(P_time / P_exact - 1) < 1e-6
F_H = law_density(E, w_H, S_H)
for n in (3, 5, 8):
    error = law_density(n*w_H, w_H, S_H) * w_H / overlap_squared(n, 1.0, shift) - 1
    assert 0.9 / (12 * n) < error < 1.1 / (12 * n)
error_H = F_H * w_H / P_exact - 1
gamma = np.log(E / (S_H * w_H)) - 1

# Local slope of ln k with the gap, per quantum, from neighbouring overlaps
slope_exact = 0.5 * np.log(overlap_squared(n_H + 1, 1.0, shift)
                           / overlap_squared(n_H - 1, 1.0, shift))
slope_law = -(gamma + 1) - 1 / (2 * n_H)
assert abs(slope_exact - slope_law) < 0.02

# Isotope ratio: same force constant and displacement, heavier mass.
# The frequency ratio 7/5 puts the gap on a line for both masses.
def isotope_law(r):
    return r**-0.5 * np.exp((r - 1) * (gamma * E / w_H + S_H))

r_test = 7 / 5
ratio_exact = P_exact / (r_test * overlap_squared(7, r_test**2, shift))
assert abs(isotope_law(r_test) / ratio_exact - 1) < 0.01

# Frequency ratio of a carbon-hydrogen stretch from two-body reduced masses
m_e = const.value("electron mass in u")
m_H = const.value("proton mass in u") + m_e
m_D = const.value("deuteron mass in u") + m_e
r = np.sqrt((12 * m_D / (12 + m_D)) / (12 * m_H / (12 + m_H)))
w_D, S_D = w_H / r, S_H * r
F_D = law_density(E, w_D, S_D)
assert abs(F_H / F_D / isotope_law(r) - 1) < 1e-9

# Three modes and soft surroundings
w = np.array([w_H, 1400.0, 500.0])
S = np.array([S_H, 0.3, 1.5])
sigma = 300.0
tau, phi, F3, share3 = saddle(E, w, S, sigma)
F3_exact, share3_exact = state_sum(E, w, S, sigma)
assert abs(F3 / F3_exact - 1) < 0.08

# Largest integrand away from the main saddle, relative to its peak
s = np.linspace(np.pi / w_H, 60 * np.pi / w_H, 60001)
decay = sum(a*np.exp(b*tau)*(1 - np.cos(b*s)) for a, b in zip(S, w))
revival = np.exp(-decay - (sigma * s) ** 2 / 2).max()
assert revival < 0.03

# Share of the gap taken by the fastest mode, at three gaps
gaps = [10000.0, 15000.0, 30000.0]
share_saddle = [saddle(g, w, S, sigma)[3] for g in gaps]
share_sum = [state_sum(g, w, S, sigma)[1] for g in gaps]
assert np.max(np.abs(np.array(share_saddle) - np.array(share_sum))) < 0.05
assert share_sum[0][0] < share_sum[1][0] < share_sum[2][0]

# A very small displacement of the fastest mode removes its dominance
S_weak = np.array([0.001, 0.3, 1.5])
weak_saddle = saddle(E, w, S_weak, sigma)[3]
weak_sum = state_sum(E, w, S_weak, sigma)[1]
assert np.max(np.abs(weak_saddle - weak_sum)) < 0.05
assert weak_sum[0] < weak_sum[1]

# Sensitivity of the exponent to each frequency at fixed reorganization energy
x = w * tau
sensitivity = S * (1 + (x - 1) * np.exp(x))
for j in range(3):
    phis = []
    for h in (1e-4, -1e-4):
        scale = np.ones(3)
        scale[j] = np.exp(h)
        phis.append(saddle(E, w * scale, S / scale, sigma)[1])
    assert abs((phis[0] - phis[1]) / 2e-4 / sensitivity[j] - 1) < 1e-4

# Soften each mode in turn by the same factor r
slow_saddle, slow_sum = [], []
for j in range(3):
    scale = np.ones(3)
    scale[j] = 1 / r
    slow_saddle.append(F3 / saddle(E, w * scale, S / scale, sigma)[2])
    slow_sum.append(F3_exact / state_sum(E, w * scale, S / scale, sigma)[0])
assert np.max(np.abs(np.log(np.array(slow_saddle) / np.array(slow_sum)))) < 0.12
assert slow_sum[0] > 3 * max(slow_sum[1:])
assert slow_sum[0] < isotope_law(r)
scale_D = np.array([1 / r, 1.0, 1.0])
tau_D, _, F3_D, share_D = saddle(E, w * scale_D, S / scale_D, sigma)
F3_D_exact, share_D_exact = state_sum(E, w * scale_D, S / scale_D, sigma)
assert np.max(np.abs(share_D - share_D_exact)) < 0.05

print(f"gap {E:.0f} cm^-1, coupling {V:.0f} cm^-1")
print(f"H stretch {w_H:.0f} cm^-1, S {S_H:.3f}, lambda {S_H*w_H:.0f} cm^-1")
print(f"quanta in gap {E/w_H:.3f}, gamma {gamma:.4f}")
print(f"gamma*gap/quantum {gamma*E/w_H:.3f}")
print(f"one mode: FC factor by quadrature {P_exact:.4e}")
print(f"one mode: FC factor by time integral {P_time:.4e}")
print(f"one mode: FC factor from law {F_H*w_H:.4e}")
print(f"law error {100*error_H:.2f} %, 1/(12n) {100/(12*n_H):.2f} %")
print(f"one mode: density F from law {F_H:.4e} cm")
print(f"one mode: rate H from law {F_H*rate_factor:.4e} s^-1")
print(f"slope of ln k per quantum: overlaps {slope_exact:.4f}")
print(f"slope of ln k per quantum: formula {slope_law:.4f}")
print(f"test r = {r_test:.2f}: isotope ratio by quadrature {ratio_exact:.1f}")
print(f"test r = {r_test:.2f}: isotope ratio from law {isotope_law(r_test):.1f}")
print(f"masses H {m_H:.5f} u, D {m_D:.5f} u")
print(f"C-H/C-D frequency ratio r {r:.4f}")
print(f"D stretch {w_D:.1f} cm^-1, S {S_D:.4f}, lambda {S_D*w_D:.0f} cm^-1")
print(f"quanta in gap for D {E/w_D:.3f}")
print(f"one mode: rate D from law {F_D*rate_factor:.4e} s^-1")
print(f"one mode: isotope ratio kH/kD {isotope_law(r):.1f}")
print("three modes, cm^-1:", *[f"{v:.0f}" for v in w])
print("their S:", *[f"{v:.2f}" for v in S], f"; sigma {sigma:.0f} cm^-1")
print("their lambda, cm^-1:", *[f"{v:.0f}" for v in S * w])
print(f"saddle tau/hbar {tau:.5e} cm for H, {tau_D:.5e} cm for D")
print("omega*tau of the modes (H):", *[f"{v:.3f}" for v in x])
print("mean quanta, saddle (H):", *[f"{v:.3f}" for v in S * np.exp(x)])
print(f"largest revival relative to peak {revival:.4f}")
print(f"three modes: F saddle {F3:.4e} cm, state sum {F3_exact:.4e} cm")
print(f"three modes: rate H saddle {F3*rate_factor:.4e} s^-1")
print(f"three modes: rate H state sum {F3_exact*rate_factor:.4e} s^-1")
print(f"three modes: rate D saddle {F3_D*rate_factor:.4e} s^-1")
print(f"three modes: rate D state sum {F3_D_exact*rate_factor:.4e} s^-1")
for g, a, b in zip(gaps, share_saddle, share_sum):
    print(f"gap {g:.0f} cm^-1: energy shares saddle",
          *[f"{v:.3f}" for v in a], "| sum", *[f"{v:.3f}" for v in b])
print("D compound: energy shares saddle", *[f"{v:.3f}" for v in share_D],
      "| sum", *[f"{v:.3f}" for v in share_D_exact])
print(f"S of H stretch cut to {S_weak[0]:.3f}: shares saddle",
      *[f"{v:.3f}" for v in weak_saddle], "| sum", *[f"{v:.3f}" for v in weak_sum])
print("d(exponent)/d ln(omega_j):", *[f"{v:.3f}" for v in sensitivity])
print("rate drop, each mode softened by r, saddle:",
      *[f"{v:.2f}" for v in slow_saddle])
print("rate drop, each mode softened by r, state sum:",
      *[f"{v:.2f}" for v in slow_sum])
print("verified")
```

Printed output:

```
gap 15000 cm^-1, coupling 10 cm^-1
H stretch 3000 cm^-1, S 0.100, lambda 300 cm^-1
quanta in gap 5.000, gamma 2.9120
gamma*gap/quantum 14.560
one mode: FC factor by quadrature 7.5403e-08
one mode: FC factor by time integral 7.5403e-08
one mode: FC factor from law 7.6669e-08
law error 1.68 %, 1/(12n) 1.67 %
one mode: density F from law 2.5556e-11 cm
one mode: rate H from law 3.0247e+03 s^-1
slope of ln k per quantum: overlaps -4.0032
slope of ln k per quantum: formula -4.0120
test r = 1.40: isotope ratio by quadrature 296.2
test r = 1.40: isotope ratio from law 297.6
masses H 1.00783 u, D 2.01410 u
C-H/C-D frequency ratio r 1.3620
D stretch 2202.7 cm^-1, S 0.1362, lambda 300 cm^-1
quanta in gap for D 6.810
one mode: rate D from law 1.7505e+01 s^-1
one mode: isotope ratio kH/kD 172.8
three modes, cm^-1: 3000 1400 500
their S: 0.10 0.30 1.50 ; sigma 300 cm^-1
their lambda, cm^-1: 300 420 750
saddle tau/hbar 1.20784e-03 cm for H, 1.56643e-03 cm for D
omega*tau of the modes (H): 3.624 1.691 0.604
mean quanta, saddle (H): 3.747 1.627 2.744
largest revival relative to peak 0.0088
three modes: F saddle 4.7152e-10 cm, state sum 4.5564e-10 cm
three modes: rate H saddle 5.5806e+04 s^-1
three modes: rate H state sum 5.3926e+04 s^-1
three modes: rate D saddle 2.6201e+03 s^-1
three modes: rate D state sum 2.5910e+03 s^-1
gap 10000 cm^-1: energy shares saddle 0.684 0.181 0.126 | sum 0.680 0.180 0.130
gap 15000 cm^-1: energy shares saddle 0.749 0.152 0.091 | sum 0.739 0.160 0.094
gap 30000 cm^-1: energy shares saddle 0.833 0.110 0.052 | sum 0.830 0.112 0.053
D compound: energy shares saddle 0.630 0.251 0.109 | sum 0.625 0.255 0.111
S of H stretch cut to 0.001: shares saddle 0.174 0.658 0.154 | sum 0.161 0.669 0.157
d(exponent)/d ln(omega_j): 9.930 1.425 0.413
rate drop, each mode softened by r, saddle: 21.30 1.40 1.11
rate drop, each mode softened by r, state sum: 20.81 1.41 1.15
verified
```
